# A condition-number bound for RPA preconditioning with a model dielectric response: test program

```python
"""
Result under test: if c1*Xm <= X <= c2*Xm as quadratic forms (0 < c1 <= c2),
the eigenvalues of (1 + Xm v)^-1 (1 + X v) lie in [min(1,c1), max(1,c2)], so
their extreme ratio kappa is at most max(1,c2)/min(1,c1).
X  : minus the independent-particle response at fixed electron number
Xm : minus the model response (here Thomas-Fermi, a constant)
v  : Coulomb operator on densities of zero net charge (RPA kernel)
Test system: electrons free in x and y, in a cosine potential along z.
Atomic units inside; eV and angstrom in the printed output.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq
from scipy.special import expit

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
rng = np.random.default_rng(7)

length_A, amplitude_eV, mu_eV, kT_eV = 30.0, 2.0, 5.0, 0.2
mu0, kT = mu_eV / HARTREE, kT_eV / HARTREE
k_fermi = np.sqrt(2 * mu0)
dos_tf = k_fermi / np.pi**2            # Thomas-Fermi response per volume
k_tf = np.sqrt(4 * np.pi * dos_tf)


def real_waves(n_max, z, length):
    """Orthonormal cosines and sines without the constant function."""
    cols = []
    for n in range(1, n_max + 1):
        arg = 2 * np.pi * n * z / length
        cols += [np.cos(arg), np.sin(arg)]
    return np.sqrt(2 / length) * np.array(cols).T


class Metal:
    def __init__(self, size):
        self.length = size * length_A / BOHR
        n_density, n_orbital, n_grid = 20 * size, 32 * size, 128 * size
        z = np.arange(n_grid) * self.length / n_grid
        self.dz = self.length / n_grid
        self.basis = real_waves(n_density, z, self.length)
        const = np.full((n_grid, 1), 1 / np.sqrt(self.length))
        self.orb = np.hstack([const, real_waves(n_orbital, z, self.length)])
        g1 = 2 * np.pi / self.length
        self.g = g1 * np.repeat(np.arange(1, n_density + 1), 2)
        k = g1 * np.repeat(np.arange(1, n_orbital + 1), 2)
        self.kinetic = 0.5 * np.concatenate([[0.0], k])**2
        self.v = 4 * np.pi / self.g**2
        self.pot = np.zeros(2 * n_density)
        self.pot[0] = amplitude_eV / HARTREE * np.sqrt(self.length / 2)
        energies, _ = self.states(self.pot)
        self.n_area = self.filling(energies, mu0).sum()
        self.rho = self.density(self.pot)
        self.pot_ext = self.pot - self.v * self.rho

    def states(self, pot):
        on_grid = self.basis @ pot
        ham = np.diag(self.kinetic)
        ham = ham + self.dz * self.orb.T @ (on_grid[:, None] * self.orb)
        energies, coef = eigh(ham)
        return energies, self.orb @ coef

    @staticmethod
    def filling(energies, mu):
        """Electrons per area in each subband, both spins."""
        return kT / np.pi * np.logaddexp(0, (mu - energies) / kT)

    def density(self, pot):
        """Density coefficients at fixed electron number."""
        energies, psi = self.states(pot)
        mu = brentq(lambda m: self.filling(energies, m).sum() - self.n_area,
                    mu0 - 0.1, mu0 + 0.1, xtol=1e-15, rtol=1e-15)
        return self.dz * self.basis.T @ (psi**2 @ self.filling(energies, mu))

    def response(self):
        """X from the sum over pairs of states, electron number fixed."""
        e, psi = self.states(self.pot)
        occ = self.filling(e, mu0)
        gap = e[:, None] - e[None, :]
        close = np.abs(gap) < 1e-6
        middle = 0.5 * (e[:, None] + e[None, :])
        slope = expit((mu0 - middle) / kT) / np.pi
        quotient = (occ[None, :] - occ[:, None]) / np.where(close, 1.0, gap)
        weight = np.where(close, slope, quotient)
        pairs = np.array([self.dz * psi.T @ (b[:, None] * psi)
                          for b in self.basis.T])
        flat = pairs.reshape(len(pairs), -1)
        x_mu = (flat * weight.ravel()) @ flat.T
        dos = expit((mu0 - e) / kT) / np.pi
        local = np.einsum("jii,i->j", pairs, dos)
        return x_mu - np.outer(local, local) / dos.sum()


def spectrum(x, v, x_model):
    """Sorted eigenvalues of the raw nonsymmetric preconditioned matrix."""
    one = np.eye(len(v))
    lam = np.linalg.eigvals(np.linalg.solve(one + x_model @ v, one + x @ v))
    assert np.max(np.abs(lam.imag)) < 1e-7 * np.max(np.abs(lam))
    return np.sort(lam.real)


def bound(c_low, c_high):
    return max(1, c_high) / min(1, c_low)


def analyse(x, v_diag):
    x_model = dos_tf * np.eye(len(x))
    c = eigvalsh(x, x_model)
    lam = spectrum(x, np.diag(v_diag), x_model)
    assert c[0] > 0
    assert lam[0] >= min(1, c[0]) - 1e-9
    assert lam[-1] <= max(1, c[-1]) + 1e-9
    return c[0], c[-1], lam


# Random noncommuting operators, all three positions of c1, c2 against 1
cases = [(0.5, 2.0), (2.0, 3.0), (0.2, 0.5)]
tightest = []
for lo, hi in cases:
    best = 0.0
    for _ in range(150):
        q1, q2, q3 = (np.linalg.qr(rng.normal(size=(8, 8)))[0]
                      for _ in range(3))
        coul = (q1 * 10**rng.uniform(-2, 2, 8)) @ q1.T
        root = (q2 * 10**rng.uniform(-1, 1, 8)) @ q2.T
        ratios = np.concatenate([[lo, hi], rng.uniform(lo, hi, 6)])
        x_true = root @ ((q3 * ratios) @ q3.T) @ root
        lam = spectrum(x_true, coul, root @ root)
        assert lam[0] >= min(1, lo) - 1e-6 and lam[-1] <= max(1, hi) + 1e-6
        best = max(best, lam[-1] / lam[0] / bound(lo, hi))
    tightest.append(best)

# Two-mode families that approach the bound
big = 1e4
strengths = [(big, big), (1 / big, big), (big, 1 / big)]
sharp = []
for (lo, hi), t in zip(cases, strengths):
    lam = spectrum(np.diag([lo, hi]), np.diag(t), np.eye(2))
    sharp.append(lam[-1] / lam[0] / bound(lo, hi))
    assert 0.999 < sharp[-1] <= 1 + 1e-9

# The ordinary 2-norm condition number is not covered by the bound
x2 = np.array([[1.25, 0.75], [0.75, 1.25]])
v2 = np.diag([1.0, 100.0])
c_two = eigvalsh(x2)
lam2 = spectrum(x2, v2, np.eye(2))
cond2 = np.linalg.cond(np.linalg.solve(np.eye(2) + v2, np.eye(2) + x2 @ v2))
bound2 = bound(c_two[0], c_two[-1])
assert lam2[-1] / lam2[0] <= bound2 < cond2

# Model metal: response checked by finite differences of the density
metal = Metal(1)
x = metal.response()
trial = rng.normal(size=len(x))
step = 1e-5
change = (metal.density(metal.pot + step * trial)
          - metal.density(metal.pot - step * trial)) / (2 * step)
fd_error = np.linalg.norm(change + x @ trial) / np.linalg.norm(x @ trial)
assert fd_error < 1e-4
c1, c2, lam = analyse(x, metal.v)
kappa = lam[-1] / lam[0]
plain = spectrum(x, np.diag(metal.v), np.zeros_like(x))
kappa_plain = plain[-1] / plain[0]
assert kappa <= bound(c1, c2) and kappa < kappa_plain

# Half the density cutoff: c1 depends on it strongly, the spectrum hardly
half = len(x) // 2
c1_half, c2_half, lam_half = analyse(x[:half, :half], metal.v[:half])
assert c1 < 0.5 * c1_half
assert abs(lam[0] / lam_half[0] - 1) < 0.1


def lower_edge(x_true, v_diag, c):
    """Defect delta in T >= c*Tm - delta, and the resulting lower edge."""
    root_v = np.sqrt(v_diag)
    t_true = root_v[:, None] * x_true * root_v[None, :]
    delta = max(0.0, eigvalsh(c * dos_tf * np.diag(v_diag) - t_true)[-1])
    assert delta < 1
    return delta, min(1 - delta, c)


c_ref = 0.5
delta, low = lower_edge(x, metal.v, c_ref)
high = max(1, c2)
assert low <= lam[0] + 1e-9 and kappa <= high / low < bound(c1, c2)

# Doubled cell length, the cosine potential stretched to one period of the
# new length (not the same material repeated); same density cutoff
metal2 = Metal(2)
x_long = metal2.response()
c1_long, c2_long, lam_long = analyse(x_long, metal2.v)
kappa_long = lam_long[-1] / lam_long[0]
plain_long = spectrum(x_long, np.diag(metal2.v), np.zeros_like(x_long))
kappa_plain_long = plain_long[-1] / plain_long[0]
assert kappa_plain_long > 3 * kappa_plain
assert kappa_long < 1.3 * kappa

# Nonlinear SCF runs from a small disturbance of the known fixed point
metric = metal.v + dos_tf * metal.v**2
start = 1e-5 * rng.normal(size=len(x)) / metal.v


def norm(err):
    return np.sqrt(np.sum(metric * err**2))


def scf_errors(alpha, precond, reduction, max_steps=3000):
    rho = metal.rho + start
    errors = [start]
    while norm(errors[-1]) > reduction * norm(start):
        assert len(errors) <= max_steps
        out = metal.density(metal.pot_ext + metal.v * rho)
        rho = rho + alpha * (out - rho) / precond
        errors.append(rho - metal.rho)
    return errors


alpha = 2 / (low + high)
guaranteed = (high - low) / (high + low)
precond = 1 + dos_tf * metal.v
run = scf_errors(alpha, precond, 1e-4)
factors = [norm(b) / norm(a) for a, b in zip(run, run[1:])]
assert max(factors) <= guaranteed + 2e-3   # allowance for second order
jacobian = np.eye(len(x)) + x * metal.v[None, :]
linear, mismatch = start.copy(), 0.0
for err in run[1:7]:
    linear = linear - alpha * (jacobian @ linear) / precond
    mismatch = max(mismatch, norm(err - linear) / norm(linear))
assert mismatch < 0.02
alpha_plain = 2 / (plain[0] + plain[-1])
run_plain = scf_errors(alpha_plain, np.ones(len(x)), 1e-4)
assert len(run_plain) > 5 * len(run)

# Beyond RPA: uniform-gas exchange kernel with X = Xm, where the bound is 1
n_gas = k_fermi**3 / (3 * np.pi**2)
h = 1e-4 * n_gas
f_x = (-np.cbrt(3 * (n_gas + h) / np.pi)
       + np.cbrt(3 * (n_gas - h) / np.pi)) / (2 * h)
assert abs(f_x * k_fermi**2 / np.pi + 1) < 1e-6
lam_x = (1 + dos_tf * (metal.v + f_x)) / (1 + dos_tf * metal.v)
kappa_x = lam_x.max() / lam_x.min()
assert lam_x.min() > 0 and kappa_x > 1.1

for (lo, hi), a, b in zip(cases, tightest, sharp):
    print(f"c1={lo}, c2={hi}: bound {bound(lo, hi):.3f}, kappa/bound: "
          f"random max {a:.4f}, two-mode {b:.5f}")
print(f"2-norm example: c1, c2 = {c_two[0]:.3f}, {c_two[-1]:.3f}")
print(f"  kappa {lam2[-1]/lam2[0]:.4f}, bound {bound2:.3f}, "
      f"2-norm condition number {cond2:.1f}")
print(f"cell length {length_A:.1f} angstrom, amplitude {amplitude_eV:.1f} eV")
print(f"chemical potential {mu_eV:.1f} eV, thermal energy {kT_eV:.1f} eV")
print(f"electrons per area {metal.n_area / BOHR**2:.4f} 1/angstrom^2")
print(f"Fermi wavenumber {k_fermi / BOHR:.4f} 1/angstrom")
print(f"Thomas-Fermi response {dos_tf/HARTREE/BOHR**3:.5f} 1/(eV angstrom^3)")
print(f"Thomas-Fermi wavenumber {k_tf / BOHR:.4f} 1/angstrom")
print(f"smallest, largest G {metal.g[0]/BOHR:.4f}, "
      f"{metal.g[-1]/BOHR:.4f} 1/angstrom")
print(f"model strength (k_TF/G)^2 at smallest G {dos_tf*metal.v[0]:.2f}, "
      f"at largest G {dos_tf*metal.v[-1]:.4f}")
print(f"density basis functions {len(x)}")
print(f"response against finite difference, relative error {fd_error:.1e}")
print(f"c1 {c1:.4f}, c2 {c2:.4f}, basic bound {bound(c1, c2):.2f}")
print(f"preconditioned eigenvalues {lam[0]:.4f} to {lam[-1]:.4f}, "
      f"kappa {kappa:.4f}")
print(f"plain eigenvalues {plain[0]:.4f} to {plain[-1]:.3f}, "
      f"kappa {kappa_plain:.2f}")
print(f"half cutoff: largest G {metal.g[half-1]/BOHR:.4f} 1/angstrom, "
      f"c1 {c1_half:.4f}, c2 {c2_half:.4f}")
print(f"  basic bound {bound(c1_half, c2_half):.2f}, eigenvalues "
      f"{lam_half[0]:.4f} to {lam_half[-1]:.4f}")
print(f"refined: c {c_ref:.2f}, delta {delta:.4f}, lower edge {low:.4f}, "
      f"bound {high/low:.4f}")
print(f"doubled cell and potential period: c1 {c1_long:.4f}, c2 {c2_long:.4f}, "
      f"basic bound {bound(c1_long, c2_long):.2f}")
print(f"  kappa {kappa_long:.4f}, plain kappa {kappa_plain_long:.2f}")
print(f"SCF with preconditioner: alpha {alpha:.4f}, guaranteed factor "
      f"{guaranteed:.4f}")
print(f"  largest observed factor {max(factors):.4f}, last "
      f"{factors[-1]:.4f}")
print(f"  largest deviation from linear theory in 6 steps {mismatch:.1e}")
print(f"steps to cut the error by 10^4: preconditioned {len(run)-1}, "
      f"plain {len(run_plain)-1} (alpha {alpha_plain:.4f})")
print(f"exchange kernel times Thomas-Fermi response {dos_tf*f_x:.4f}")
print(f"  kappa with exchange {kappa_x:.4f}, RPA bound {bound(1, 1):.1f}")
print("PASS")
```

Printed output:

```
c1=0.5, c2=2.0: bound 4.000, kappa/bound: random max 0.9048, two-mode 0.99985
c1=2.0, c2=3.0: bound 3.000, kappa/bound: random max 0.9853, two-mode 0.99983
c1=0.2, c2=0.5: bound 5.000, kappa/bound: random max 0.9453, two-mode 0.99955
2-norm example: c1, c2 = 0.500, 2.000
  kappa 2.6221, bound 4.000, 2-norm condition number 1252.5
cell length 30.0 angstrom, amplitude 2.0 eV
chemical potential 5.0 eV, thermal energy 0.2 eV
electrons per area 1.5757 1/angstrom^2
Fermi wavenumber 1.1456 1/angstrom
Thomas-Fermi response 0.01523 1/(eV angstrom^3)
Thomas-Fermi wavenumber 1.6602 1/angstrom
smallest, largest G 0.2094, 4.1888 1/angstrom
model strength (k_TF/G)^2 at smallest G 62.84, at largest G 0.1571
density basis functions 40
response against finite difference, relative error 7.1e-10
c1 0.0667, c2 1.1401, basic bound 17.09
preconditioned eigenvalues 0.7252 to 1.1255, kappa 1.5519
plain eigenvalues 1.0117 to 63.467, kappa 62.73
half cutoff: largest G 2.0944 1/angstrom, c1 0.4218, c2 1.1401
  basic bound 2.70, eigenvalues 0.7450 to 1.1255
refined: c 0.50, delta 0.1457, lower edge 0.5000, bound 2.2803
doubled cell and potential period: c1 0.0599, c2 1.1617, basic bound 19.39
  kappa 1.6163, plain kappa 249.00
SCF with preconditioner: alpha 1.2194, guaranteed factor 0.3903
  largest observed factor 0.3025, last 0.3025
  largest deviation from linear theory in 6 steps 2.6e-04
steps to cut the error by 10^4: preconditioned 6, plain 278 (alpha 0.0310)
exchange kernel times Thomas-Fermi response -0.5251
  kappa with exchange 1.8157, RPA bound 1.0
PASS
```
